# Delocalization index of the half-filled Hubbard dimer: exact and Hartree–Fock values: verification in Python

The molecular numbers use the small basis 6-31G, STO-3G, so they illustrate the point and are not converged values. The (10,10) configuration interaction covers only part of the valence space: at 0.133 nm it omits a b1u virtual orbital that it includes at 0.161 nm. Its two values therefore don't show how the sigma response changes with distance. Full-valence (12,12) configuration interaction in STO-3G gives 0.58 and 0.38.

```python
"""
Half-filled Hubbard dimer: sites A and B, two electrons, hopping t, repulsion U.
Delocalization index: delta = -2 [ <N_A N_B> - <N_A><N_B> ].
Result under test: delta = 1 - U / sqrt(U^2 + 16 t^2) for the exact ground state,
and delta = 1 for restricted Hartree-Fock (RHF) at every U >= 0.
The exact side is computed in the 16-dimensional Fock space of the two sites.
The pi bond of C2H4 serves as a real dimer: its integrals come from pyscf.
UHF = unrestricted Hartree-Fock; w = total weight of ionic configurations.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, mcscf, fci

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
KT_EV = constants.k * 300.0 / constants.e

# ---------- Fock space of two sites; mode index = site + 2 * spin ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        result = np.kron(result, factor)
    return result


ANN = [annihilator(k) for k in range(4)]
CRE = [a.T for a in ANN]
OCC = [np.diag(CRE[k] @ ANN[k]) for k in range(4)]
N_A, N_B = OCC[0] + OCC[2], OCC[1] + OCC[3]
N_UP, N_DOWN = OCC[0] + OCC[1], OCC[2] + OCC[3]
VACUUM = np.eye(16)[0]


def fock_operator(one_body, two_body):
    """Sum h_pq p+ q + 1/2 sum (pq|rs) p+ r+ s q, summed over spins."""
    total = np.zeros((16, 16))
    for s1 in (0, 2):
        for p in range(2):
            for q in range(2):
                total += one_body[p, q] * CRE[p + s1] @ ANN[q + s1]
                for s2 in (0, 2):
                    for r in range(2):
                        for s in range(2):
                            total += (0.5 * two_body[p, q, r, s] * CRE[p + s1]
                                      @ CRE[r + s2] @ ANN[s + s2] @ ANN[q + s1])
    return total


def hubbard(t, u, offset=0.0):
    one = np.array([[-offset / 2, -t], [-t, offset / 2]])
    two = np.zeros((2, 2, 2, 2))
    two[0, 0, 0, 0] = two[1, 1, 1, 1] = u
    return fock_operator(one, two)


def ground_state(ham):
    idx = np.where((np.round(N_UP) == 1) & (np.round(N_DOWN) == 1))[0]
    energies, vectors = np.linalg.eigh(ham[np.ix_(idx, idx)])
    state = np.zeros(16)
    state[idx] = vectors[:, 0]
    return energies[0], state


def covariance(state, x, y):
    prob = state**2
    return prob @ (x * y) - (prob @ x) * (prob @ y)


def index(state):
    return -2 * covariance(state, N_A, N_B)


def bond_order(state):
    return sum(state @ CRE[s] @ ANN[1 + s] @ state for s in (0, 2))


def determinant(angle_up, angle_down):
    up = np.cos(angle_up) * CRE[0] + np.sin(angle_up) * CRE[1]
    down = np.cos(angle_down) * CRE[2] + np.sin(angle_down) * CRE[3]
    return up @ down @ VACUUM


def best_determinant(ham, restricted):
    """Lowest-energy determinant by search over the orbital angles."""
    def energy(x):
        d = determinant(x[0], x[0] if restricted else x[1])
        return d @ ham @ d
    grid = np.linspace(0.05, np.pi + 0.05, 24, endpoint=False)
    if restricted:
        starts = [[a] for a in grid]
    else:
        starts = [[a, b] for a in grid for b in grid]
    start = min(starts, key=energy)
    fit = minimize(energy, start, method="Nelder-Mead",
                   options=dict(xatol=1e-9, fatol=1e-14, maxiter=2000))
    x = fit.x
    return fit.fun, determinant(x[0], x[0] if restricted else x[1])


def index_formula(t, u):
    return 1 - u / np.sqrt(u * u + 16 * t * t)


# ---------- the model: exact, RHF and UHF ----------
print("Hubbard dimer, energies in units of t")
print("U/t   delta exact   delta RHF   delta UHF")
for u in (0.0, 1.0, 4.0, 8.0, 16.0):
    ham = hubbard(1.0, u)
    e_exact, psi = ground_state(ham)
    e_rhf, rhf = best_determinant(ham, True)
    e_uhf, uhf = best_determinant(ham, False)
    assert abs(index(psi) - index_formula(1.0, u)) < 1e-10
    assert abs(e_exact - (u - np.sqrt(u * u + 16)) / 2) < 1e-10
    assert abs(index(rhf) - 1) < 1e-6
    assert abs(e_rhf - (-2 + u / 2)) < 1e-8
    assert abs(index(uhf) - (1.0 if u <= 2 else 4 / u**2)) < 1e-5
    print(f"{u:4.0f}   {index(psi):.4f}        {index(rhf):.4f}      {index(uhf):.4f}")
    if u == 4.0:
        psi4, rhf4 = psi, rhf
        energies4 = (e_exact, e_rhf, e_uhf)

_, strong = ground_state(hubbard(1.0, 40.0))
assert abs(index(strong) / (8 / 40.0**2) - 1) < 0.01  # next term is 0.75 percent


def spin_parts(state):
    same = 2 * (covariance(state, OCC[0], OCC[0]) + covariance(state, OCC[2], OCC[2]))
    return same, 4 * covariance(state, OCC[0], OCC[2])


same4, opposite4 = spin_parts(psi4)
same_rhf, opposite_rhf = spin_parts(rhf4)
ionic4 = (psi4**2) @ (N_A != 1)
p4 = bond_order(psi4)
assert abs(same4 - 1) < 1e-10 and abs(same_rhf - 1) < 1e-6
assert abs(opposite4 + 1 / np.sqrt(2)) < 1e-10 and abs(opposite_rhf) < 1e-8
assert abs(2 * ionic4 - index(psi4)) < 1e-10
assert abs(p4 - 4 / np.sqrt(32)) < 1e-10
assert abs(1 - np.sqrt(1 - p4**2) - index(psi4)) < 1e-10
print("At U = 4t:")
print(f"energy exact, RHF, UHF (t): {energies4[0]:.4f}, {energies4[1]:.4f}, {energies4[2]:.4f}")
print(f"ionic weight w, exact: {ionic4:.4f}")
print(f"same-spin part of delta, exact and RHF: {same4:.4f}, {same_rhf:.4f}")
print(f"opposite-spin part, exact and RHF: {opposite4:.4f}, {abs(opposite_rhf):.4f}")
print(f"bond order p and one-matrix index p^2: {p4:.4f}, {p4**2:.4f}")

polar_ham = hubbard(1.0, 4.0, 1.0)
_, polar = ground_state(polar_ham)
_, polar_rhf = best_determinant(polar_ham, True)
transfer = (polar**2) @ N_A - 1
transfer_rhf = (polar_rhf**2) @ N_A - 1
assert index(polar) > index(psi4) and index(polar_rhf) < 1 - 1e-3
assert 0 < transfer < transfer_rhf
print("With site-energy difference t, U = 4t:")
print(f"delta exact and RHF: {index(polar):.4f}, {index(polar_rhf):.4f}")
print(f"charge transfer exact and RHF (electrons): {transfer:.4f}, {transfer_rhf:.4f}")

# ---------- the pi bond of C2H4 as a real dimer ----------
CH_NM, HCH_DEG = 0.109, 117.0


def ethylene(distance_nm, basis):
    """C-C axis along z, molecule in the yz plane, pi orbitals along x."""
    half = np.radians(HCH_DEG / 2)
    z_c = 5 * distance_nm
    y_h, z_h = 10 * CH_NM * np.sin(half), z_c + 10 * CH_NM * np.cos(half)
    atoms = [("C", (0, 0, z_c)), ("C", (0, 0, -z_c))]
    atoms += [("H", (0, sy * y_h, sz * z_h)) for sy in (1, -1) for sz in (1, -1)]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    px = [i for i, label in enumerate(mol.ao_labels()) if "px" in label]
    return mol, mf, px


def pi_dimer(distance_nm):
    """Two-site Hamiltonian of the pi pair in the field of the other electrons."""
    mol, mf, px = ethylene(distance_nm, "sto-3g")
    overlap = mf.get_ovlp()
    val, vec = np.linalg.eigh(overlap[np.ix_(px, px)])
    sites = np.zeros((mol.nao, 2))
    sites[px] = vec @ np.diag(val**-0.5) @ vec.T
    dm = mf.make_rdm1()
    pi_dm = sites.T @ overlap @ dm @ overlap @ sites
    assert abs(np.trace(pi_dm) - 2) < 1e-6
    core = dm.copy()
    core[px, :] = 0
    core[:, px] = 0
    field = mf.get_hcore() + np.asarray(mf.get_veff(mol, core))
    one = sites.T @ field @ sites * HARTREE_EV
    two = np.einsum("ijkl,ip,jq,kr,ls->pqrs", mol.intor("int2e"),
                    sites, sites, sites, sites, optimize=True) * HARTREE_EV
    return dict(mol=mol, mf=mf, sites=sites, one=one, two=two,
                U=two[0, 0, 0, 0], V=two[0, 0, 1, 1], K=two[0, 1, 0, 1],
                t=-(one[0, 1] + two[0, 0, 0, 1]), rhf_index=pi_dm[0, 1]**2)


def ci_index(model, size):
    """Pi index from pyscf configuration interaction, size electrons in size orbitals."""
    mc = mcscf.CASCI(model["mf"], size, size)
    mc.fcisolver = fci.direct_spin0.FCI(model["mol"])
    mc.fcisolver.conv_tol = 1e-10
    mc.canonicalization = False
    mc.kernel()
    dm1, dm2 = mc.fcisolver.make_rdm12(mc.ci, size, size)
    active = mc.mo_coeff[:, mc.ncore:mc.ncore + size]
    u = active.T @ model["mf"].get_ovlp() @ model["sites"]
    assert np.allclose(u.T @ u, np.eye(2), atol=1e-5)
    a, b = u[:, 0], u[:, 1]
    pair = np.einsum("pqrs,p,q,r,s->", dm2, a, a, b, b, optimize=True)
    return -2 * (pair - (a @ dm1 @ a) * (b @ dm1 @ b))


def half_space_matrix(model):
    """Overlaps of the two site orbitals over z > 0, and over all space."""
    nodes, weights = np.polynomial.legendre.leggauss(44)
    length = 9.0
    x, wx = length * (nodes + 1) / 2, length * weights / 2
    gx, gy, gz = np.meshgrid(x, x, x, indexing="ij")
    w3 = 4 * np.einsum("i,j,k->ijk", wx, wx, wx).ravel()
    parts = []
    for sign in (1, -1):
        points = np.stack([gx.ravel(), gy.ravel(), sign * gz.ravel()], axis=1)
        orb = model["mol"].eval_gto("GTOval_sph", points) @ model["sites"]
        parts.append(orb.T @ (orb * w3[:, None]))
    return parts[0], parts[0] + parts[1]


def ratio(distance_nm):
    m = pi_dimer(distance_nm)
    return (m["U"] - m["V"]) / m["t"]


R_START = 0.133
r_four = brentq(lambda r: ratio(r) - 4, R_START, 0.20, xtol=1e-8)
print(f"C2H4 inputs: C-H {CH_NM:.3f} nm, H-C-H {HCH_DEG:.0f} deg, STO-3G")
for distance in (R_START, r_four):
    m = pi_dimer(distance)
    ham = fock_operator(m["one"], m["two"])
    e_singlet, psi = ground_state(ham)
    u_eff = m["U"] - m["V"]
    delta = index(psi)
    assert abs(delta - index_formula(m["t"], u_eff)) < 1e-8
    assert abs(m["rhf_index"] - 1) < 1e-6
    p = bond_order(psi)
    assert abs(1 - np.sqrt(1 - p * p) - delta) < 1e-8
    if distance == R_START:
        assert abs(ci_index(m, 2) - delta) < 1e-5
    # both electrons spin up: the triplet
    k = np.where((np.round(N_UP) == 2) & (np.round(N_DOWN) == 0))[0][0]
    gap = ham[k, k] - e_singlet
    assert gap > 0
    triplet = 3 * np.exp(-gap / KT_EV)
    # sites defined as half-spaces instead of orbitals
    side, full = half_space_matrix(m)
    assert np.allclose(full, np.eye(2), atol=1e-3)  # quadrature error
    other = np.eye(2) - side
    pair_op = fock_operator(np.zeros((2, 2)),
                            np.einsum("pq,rs->pqrs", side, other)
                            + np.einsum("pq,rs->pqrs", other, side))
    n_side = psi @ fock_operator(side, np.zeros((2, 2, 2, 2))) @ psi
    delta_space = -2 * (psi @ pair_op @ psi - n_side * (2 - n_side))
    leak_m = abs(side[0, 0] - 0.5)
    w = (psi**2) @ (N_A != 1)
    assert abs(delta_space - (1 - 4 * leak_m**2 * (1 - 2 * w))) < 3e-3  # quadrature
    sigma = ci_index(m, 10)
    assert 0 < sigma < 1
    print(f"C-C distance: {distance:.4f} nm")
    print(f"  U_aa, V_ab, K_ab (eV): {m['U']:.2f}, {m['V']:.2f}, {m['K']:.2f}")
    print(f"  effective U and t (eV): {u_eff:.2f}, {m['t']:.2f}")
    print(f"  effective U/t: {u_eff / m['t']:.3f}")
    print(f"  pi delta, exact in two orbitals: {delta:.4f}")
    print(f"  pi delta, RHF: {m['rhf_index']:.4f}")
    print(f"  pi delta if V_ab is left out: {index_formula(m['t'], m['U']):.4f}")
    print(f"  pi delta, CI in part of the valence space (10,10): {sigma:.4f}")
    print(f"  part of orbital a on its own side: {0.5 + leak_m:.3f}")
    print(f"  pi delta between half-spaces: {delta_space:.3f}")
    print(f"  singlet-triplet gap: {gap:.2f} eV")
    print(f"  triplet/singlet population, 300 K: {triplet:.1e}")

# ---------- size of the basis-set effect at the starting distance ----------
mol, mf, px = ethylene(R_START, "6-31g")
pi_weight = np.sum(mf.mo_coeff[px]**2, axis=0) / np.sum(mf.mo_coeff**2, axis=0)
pi_list = [i for i in range(mol.nao) if pi_weight[i] > 0.99]
assert len(pi_list) == 4 and pi_list[0] < mol.nelectron // 2 <= pi_list[1]
cas = mcscf.CASSCF(mf, 2, 2)
cas.kernel(cas.sort_mo([pi_list[0] + 1, pi_list[1] + 1], mf.mo_coeff))
assert cas.converged
active = cas.mo_coeff[:, cas.ncore:cas.ncore + 2]
assert np.sum(active**2) - np.sum(active[px]**2) < 1e-6
occupations = np.linalg.eigvalsh(cas.fcisolver.make_rdm1(cas.ci, 2, 2))
delta_cas = 1 - np.sqrt(occupations[0] * occupations[1])
assert 0 < delta_cas < 1
print(f"CASSCF(2,2)/6-31G at {R_START:.3f} nm:")
print(f"  natural occupations: {occupations[1]:.4f}, {occupations[0]:.4f}")
print(f"  pi delta: {delta_cas:.4f}")
print("all good")
```

Running it gives:

```
Hubbard dimer, energies in units of t
U/t   delta exact   delta RHF   delta UHF
   0   1.0000        1.0000      1.0000
   1   0.7575        1.0000      1.0000
   4   0.2929        1.0000      0.2500
   8   0.1056        1.0000      0.0625
  16   0.0299        1.0000      0.0156
At U = 4t:
energy exact, RHF, UHF (t): -0.8284, -0.0000, -0.5000
ionic weight w, exact: 0.1464
same-spin part of delta, exact and RHF: 1.0000, 1.0000
opposite-spin part, exact and RHF: -0.7071, 0.0000
bond order p and one-matrix index p^2: 0.7071, 0.5000
With site-energy difference t, U = 4t:
delta exact and RHF: 0.3147, 0.9725
charge transfer exact and RHF (electrons): 0.0637, 0.1659
C2H4 inputs: C-H 0.109 nm, H-C-H 117 deg, STO-3G
C-C distance: 0.1330 nm
  U_aa, V_ab, K_ab (eV): 18.63, 9.30, 0.09
  effective U and t (eV): 9.33, 4.29
  effective U/t: 2.174
  pi delta, exact in two orbitals: 0.5224
  pi delta, RHF: 1.0000
  pi delta if V_ab is left out: 0.2645
  pi delta, CI in part of the valence space (10,10): 0.5402
  part of orbital a on its own side: 0.974
  pi delta between half-spaces: 0.571
  singlet-triplet gap: 4.92 eV
  triplet/singlet population, 300 K: 7.2e-83
C-C distance: 0.1609 nm
  U_aa, V_ab, K_ab (eV): 18.45, 8.09, 0.04
  effective U and t (eV): 10.36, 2.59
  effective U/t: 4.000
  pi delta, exact in two orbitals: 0.2929
  pi delta, RHF: 1.0000
  pi delta if V_ab is left out: 0.1281
  pi delta, CI in part of the valence space (10,10): 0.3897
  part of orbital a on its own side: 0.985
  pi delta between half-spaces: 0.336
  singlet-triplet gap: 2.06 eV
  triplet/singlet population, 300 K: 8.0e-35
CASSCF(2,2)/6-31G at 0.133 nm:
  natural occupations: 1.9049, 0.0951
  pi delta: 0.5743
all good
```
